# Hulthén potential: Jost function and zero-energy phase

**Problem.** For $U=(2/\hbar^2)mV=-(b/a^2)/(e^{r/a}-1)$ with $a,b>0$, find the s-wave Jost function, the bound states and $\delta_0(0)$. Apply the result to a proton in jellium.

**Conventions.** The Jost solution of $u''+(k^2-U)u=0$ obeys $f(k,r)\sim e^{ikr}$ at large $r$, and $F(k)=f(k,0)$. The regular solution is proportional to $F(-k)f(k,r)-F(k)f(-k,r)$, so for $k>0$, $\delta_0=-\arg F$ and $S=e^{2i\delta_0}=F(-k)/F(k)$. The phase is continuous with $\delta_0(\infty)=0$, and $\delta_0(0)$ means the limit $k\to0^+$.

## Attempt (wrong)

With $q=ka$ and $y=e^{-r/a}$, setting $f=e^{ikr}g(y)$ gives

$$y(1-y)g''+(1-2iq)(1-y)g'+bg=0.$$

Hence $g={}_2F_1(A,B;1-2iq;y)$ with $A,B=-iq\pm\sqrt{b-q^2}$. Gauss's theorem at $y=1$ and Euler's product for the gamma function give

$$F=\frac{\Gamma(1-2iq)}{\Gamma(1+A)\Gamma(1+B)}=\prod_{n=1}^\infty\left[1-\frac{b}{n(n-2iq)}\right].\tag{1}$$

Bound states are the zeros $k=i\kappa$ with $\kappa>0$:

$$\kappa_na=\frac{b-n^2}{2n},\qquad n<\sqrt b.\tag{2}$$

Call their number $N$. As $k\to0$, factor $n$ tends to $1-b/n^2$. The $N$ negative factors contribute $\pi$ each and the others nothing, so

$$\delta_0(0)=N\pi\quad\text{for every }b.\qquad\textbf{(wrong)}\tag{3}$$

For $b=1$ this gives the wrong answer $\delta_0(0)=0$.

## Symptom

Line (3) requires $S\to+1$. At $b=1$, however, the first factor of (1) is $-2iq/(1-2iq)$, and the rest tend to $\prod_{n\ge2}(1-n^{-2})=1/2$. Thus $F\simeq-ika$ and $S\to-1$.

## Faulty line

Lines (1) and (2) stand. Line (3) assigns zero phase to a factor that vanishes when $b=n^2$. Zero has no argument: the phase must be taken before the limit.

## Mended derivation

Factor $n$ equals $(n-b/n-2iq)/(n-2iq)$. For $q>0$, numerator and denominator lie in the lower half-plane, so

$$\delta_0(k)=\sum_{n=1}^\infty\left[\arctan\frac{n}{2q}-\arctan\frac{n^2-b}{2nq}\right].\tag{4}$$

For $n^2>b$ the bracket is $\int_{n-b/n}^{n}2q\,dt/(t^2+4q^2)$, which lies between $0$ and $b/[2(n^2-b)]$. This bound is summable and independent of $q$, so limits may be taken term by term.

As $q\to\infty$ each bracket vanishes, as the convention requires. As $q\to0^+$ it tends to $\pi$ for $n^2<b$, to $\pi/2$ for $n^2=b$, and to $0$ for $n^2>b$. Therefore

$$\boxed{\delta_0(0)=\begin{cases}N\pi,&\sqrt b\text{ not an integer},\\ \left(N+\tfrac12\right)\pi,&\sqrt b=N+1.\end{cases}}$$

At $b=1$ the regular zero-energy solution $u=1-e^{-r/a}$ is bounded but not normalisable. It leaves $N=0$ and supplies the extra $\pi/2$, restoring $S\to-1$.

## Size of the error

Let electrons scatter from a fixed proton in jellium with density parameter $r_s$, so that $k_Fa_0=(9\pi/4)^{1/3}/r_s$, where $a_0$ is the Bohr radius. The proton's Coulomb singularity fixes $b=2a/a_0$.

The model's screening length $a$ is fixed by the assumed value $ak_{TF}$ = 0.5, with $k_{TF}^2=4k_F/(\pi a_0)$. This matches the Thomas–Fermi potential $-e^2e^{-k_{TF}r}/(4\pi\varepsilon_0r)$ through order $r^0$ at small $r$. Then

$$b=\sqrt{r_s/r_s^*},\qquad r_s^*=(12/\pi)^{2/3}.$$

| $r_s$ | $b$ | $N$ | $\delta_0(0)$ from (3) | Correct $\delta_0(0)$ | $\delta_0(k_F)$ from (4), rad |
|---|---|---|---|---|---|
| 2 | 0.905 | 0 | $0$ | $0$ | 0.909 |
| $r_s^*$ = 2.44 | 1 | 0 | $0$ | $\pi/2$ | 1.08 |
| 4 | 1.28 | 1 | $\pi$ | $\pi$ | 1.64 |
| 6 | 1.57 | 1 | $\pi$ | $\pi$ | 2.17 |

Between $r_s$ = 2 and 6, the model's $b$ passes through one square, at $r_s^*$. There the slip makes $\delta_0(0)$ too small by $\pi/2$ = 1.57 rad.

The change $\delta_0(k_F)-\delta_0(0)$ then comes out as +1.08 rad instead of −0.495 rad, with the wrong sign. For the s-wave cross-section $\sigma_0=4\pi\sin^2\delta_0/k^2$, the slip predicts $k^2\sigma_0\to0$, whereas the correct limit is $k^2\sigma_0\to4\pi$.